# How a Uniform Quencher Steepens the Relative Acid Slope in Resist: test program

```python
"""Result under test: complete one-to-one neutralization of photoacid H(x) by
a uniform quencher Q, before any diffusion, leaves N = H - Q where H > Q, and
  (dN/dx)/N = [H/(H-Q)] * (dH/dx)/H.
H, Q: concentrations before neutralization (nm^-3); x: distance from the
bright-line centre (nm); E: local dose (mJ/cm2); G: acid generator (nm^-3);
C: exposure constant (cm2/mJ); k: neutralization rate constant (nm^3/s).
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import skellam

PITCH, DOSE, CONTRAST = 90.0, 15.0, 0.7
C, G, Q = 0.03, 0.10, 0.015
EDGE = PITCH / 4
BAKE, DIFF_LENGTH, CAPTURE = 60.0, 10.0, 1.0
FILM, ABSORPTION = 100.0, 1.2e-3   # nm, nm^-1 (natural logarithm)
CELL = 10.0                       # side of noise-counting cube, nm


def dose(x, mean=DOSE):
    return mean * (1 + CONTRAST * np.cos(2 * np.pi * x / PITCH))


def acid(x, mean=DOSE):
    return -G * np.expm1(-C * dose(x, mean))


def image_slope(x):
    """Signed d ln E / dx."""
    w = 2 * np.pi / PITCH
    return -CONTRAST * w * np.sin(w * x) / (1 + CONTRAST * np.cos(w * x))


def acid_slope(x):
    """Signed d ln H / dx from the exposure law."""
    a = C * dose(x)
    return a / np.expm1(a) * image_slope(x)


def react(h, q, kt):
    """Integrate the bimolecular kinetics; kt is rate constant times time."""
    def rhs(_, y):
        r = y[0] * y[1]
        return [-r, -r]
    s = solve_ivp(rhs, (0, kt), [h, q], method="Radau",
                  rtol=1e-10, atol=1e-14)
    assert s.success
    return s.y[:, -1]


def kinetic_slope(x, quencher, kt, step=0.02):
    """Relative slope of surviving acid from kinetics at two positions."""
    left = react(acid(x - step), quencher(x - step), kt)[0]
    right = react(acid(x + step), quencher(x + step), kt)[0]
    return np.log(right / left) / (2 * step)


def uniform(x):
    return Q


print("Pitch %.0f nm, mean dose %.0f mJ/cm2, contrast %.2f" %
      (PITCH, DOSE, CONTRAST))
print("C %.3f cm2/mJ, generator %.3f nm^-3, quencher %.3f nm^-3" % (C, G, Q))

# Main law, tested against integrated kinetics
print("x nm | E mJ/cm2 | H nm^-3 | N nm^-3 | |dlnH/dx|, |dlnN/dx| nm^-1"
      " | factor")
for x in (15.0, EDGE, 30.0, 36.0):
    h = acid(x)
    factor = h / (h - Q)
    fd = (np.log(acid(x + 1e-3)) - np.log(acid(x - 1e-3))) / 2e-3
    assert np.isclose(fd, acid_slope(x), rtol=1e-6)
    measured = kinetic_slope(x, uniform, 40 / (h - Q))
    assert np.isclose(measured / fd, factor, rtol=3e-4)
    print("%.1f | %.3f | %.5f | %.5f | %.5f, %.5f | %.4f" %
          (x, dose(x), h, h - Q, abs(fd), abs(measured), measured / fd))

x_zero = brentq(lambda x: acid(x) - Q, EDGE, PITCH / 2)
x_dark = 42.0
h_dark = acid(x_dark)
left_h, left_q = react(h_dark, Q, 40 / (Q - h_dark))
assert x_dark > x_zero and left_h < 1e-9
assert np.isclose(left_q, Q - h_dark, rtol=1e-6)
print("Remaining acid vanishes at x = %.2f nm" % x_zero)
print("At x = %.0f nm: H %.5f, quencher left %.5f nm^-3" %
      (x_dark, h_dark, left_q))

H = acid(EDGE)
N = H - Q
GAIN = H / N
S_H = acid_slope(EDGE)
ILS = image_slope(EDGE)
print("Edge x = %.1f nm: |dlnE/dx| = %.5f nm^-1" % (EDGE, abs(ILS)))
print("Edge absolute acid slope |dH/dx| = %.6f nm^-4" % abs(H * S_H))

# Finite reaction time, no diffusion
D_ACID = DIFF_LENGTH**2 / (2 * BAKE)
K = 4 * np.pi * D_ACID * CAPTURE
print("Bake %.0f s, diffusion length %.0f nm, D = %.4f nm^2/s" %
      (BAKE, DIFF_LENGTH, D_ACID))
print("Capture radius %.1f nm, k = %.3f nm^3/s, 1/(kN) = %.2f s" %
      (CAPTURE, K, 1 / (K * N)))
for t in (2.0, 10.0, BAKE):
    decay = np.exp(-K * N * t)
    formula_h = H * N / (H - Q * decay)
    assert np.isclose(react(H, Q, K * t)[0], formula_h, rtol=1e-7)
    formula = 1 + H / N - H * (1 + Q * K * t * decay) / (H - Q * decay)
    measured = kinetic_slope(EDGE, uniform, K * t) / S_H
    assert np.isclose(measured, formula, rtol=2e-4)
    print("No diffusion, t = %.0f s: acid %.5f nm^-3, factor %.4f" %
          (t, formula_h, measured))

# Quencher destroyed by light, same local amount at the edge
def photo_quencher(x):
    return Q * np.exp(-C * (dose(x) - dose(EDGE)))


q_prime = -C * Q * dose(EDGE) * ILS
photo_formula = GAIN * (1 - q_prime / (H * S_H))
photo_measured = kinetic_slope(EDGE, photo_quencher, 40 / N) / S_H
assert np.isclose(photo_measured, photo_formula, rtol=2e-4)
assert photo_measured > GAIN
print("Light-destroyed quencher, same edge Q: factor %.4f" % photo_measured)

# Edge displacement by root finding
def edge_at(q, dose_scale, threshold_scale):
    target = (H - q) * threshold_scale
    return brentq(lambda x: acid(x, DOSE * dose_scale) - q - target,
                  10, 35, xtol=1e-12)


shifts = {}
for q in (0.0, Q):
    by_dose = (edge_at(q, 1.01, 1) - edge_at(q, 0.99, 1)) / 2
    by_level = (edge_at(q, 1, 0.99) - edge_at(q, 1, 1.01)) / 2
    shifts[q] = by_level
    assert np.isclose(by_dose, 0.01 / abs(ILS), rtol=1e-3)
    print("Q %.3f nm^-3: edge shift per 1%% dose %.4f nm,"
          " per 1%% threshold %.4f nm" % (q, by_dose, by_level))
assert np.isclose(shifts[0.0] / shifts[Q], GAIN, rtol=1e-3)

# Best quencher amount when dose is raised to keep N fixed at the edge
def slope_fixed_n(q):
    mean = -np.log1p(-(N + q) / G) / C
    d = 0.01
    return abs(np.log((acid(EDGE + d, mean) - q) /
                      (acid(EDGE - d, mean) - q))) / (2 * d)


best = minimize_scalar(lambda q: -slope_fixed_n(q), bounds=(0, 0.07),
                       method="bounded", options={"xatol": 1e-9})
assert np.isclose(best.x, G * (1 - np.exp(-1)) - N, rtol=2e-3)
best_dose = -np.log1p(-(N + best.x) / G) / C
print("Fixed N, no quencher: dose %.3f mJ/cm2, slope %.5f nm^-1" %
      (-np.log1p(-N / G) / C, slope_fixed_n(0.0)))
print("Fixed N, best Q %.5f nm^-3: dose %.3f mJ/cm2, slope %.5f nm^-1" %
      (best.x, best_dose, -best.fun))

# Counting noise: clipped difference of independent Poisson counts
def clipped_moments(x, q):
    n = np.arange(1, 200)
    volume = CELL**3
    if q == 0:
        # A vanishing second mean turns the difference into one Poisson count
        from scipy.stats import poisson
        p = poisson.pmf(n, acid(x) * volume)
    else:
        p = skellam.pmf(n, acid(x) * volume, q * volume)
    mean = np.sum(n * p)
    return mean, np.sqrt(np.sum(n**2 * p) - mean**2)


noise = []
for q in (0.0, Q):
    slope = (clipped_moments(EDGE + 0.1, q)[0] -
             clipped_moments(EDGE - 0.1, q)[0]) / 0.2
    noise.append(clipped_moments(EDGE, q)[1] / abs(slope))
# Two percent allows for the rare cells in which quencher outnumbers acid
assert np.isclose(noise[1] / noise[0], np.sqrt(1 + Q / H), rtol=0.02)
print("Cube side %.0f nm: mean acid %.2f, mean quencher %.2f (counts)" %
      (CELL, H * CELL**3, Q * CELL**3))
print("Edge noise without, with quencher: %.3f, %.3f nm" % tuple(noise))
print("Noise ratio: counted %.4f, sqrt(1+Q/H) %.4f" %
      (noise[1] / noise[0], np.sqrt(1 + Q / H)))

# Reaction and diffusion during the bake, reflecting symmetry planes
CELLS = 90
DX = PITCH / 2 / CELLS
grid = (np.arange(CELLS) + 0.5) * DX


def laplacian(u):
    padded = np.concatenate(([u[0]], u, [u[-1]]))
    return np.diff(padded, 2) / DX**2


def bake(h0, q0, d_quencher):
    rate = 4 * np.pi * (D_ACID + d_quencher) * CAPTURE

    def rhs(_, y):
        h, q, _total = y.reshape(3, CELLS)
        r = rate * h * q
        return np.concatenate((D_ACID * laplacian(h) - r,
                               d_quencher * laplacian(q) - r, h))
    start = np.concatenate((h0, q0, np.zeros(CELLS)))
    s = solve_ivp(rhs, (0, BAKE), start, rtol=1e-7, atol=1e-11)
    assert s.success
    return s.y[:, -1].reshape(3, CELLS)


def edge_slope(u):
    i = CELLS // 2
    return abs(np.log(u[i] / u[i - 1])) / DX


h0 = acid(grid)
q0 = np.full(CELLS, Q)
plain = bake(h0, np.zeros(CELLS), 0.0)
fixed = bake(h0, q0, 0.0)
mobile = bake(h0, q0, D_ACID)
instant = bake(np.maximum(h0 - Q, 0), np.maximum(Q - h0, 0), 0.0)

# With equal diffusivities, H-Q must follow the linear diffusion equation
series = np.full(CELLS, np.mean(h0) - Q)
for m in range(1, 15):
    mode = np.cos(2 * np.pi * m * grid / PITCH)
    damping = np.exp(-D_ACID * BAKE * (2 * np.pi * m / PITCH)**2)
    series += 2 * np.mean(h0 * mode) * damping * mode
assert np.max(np.abs(mobile[0] - mobile[1] - series)) < 1e-3 * np.max(h0)

print("After bake, edge slopes in nm^-1: final acid, time-integrated acid")
print("No quencher: %.5f, %.5f" % (edge_slope(plain[0]),
                                   edge_slope(plain[2])))
for name, result in (("Instant, then fixed quencher", instant),
                     ("Finite rate, fixed quencher", fixed),
                     ("Finite rate, mobile quencher", mobile)):
    a, b = edge_slope(result[0]), edge_slope(result[2])
    print("%s: %.5f, %.5f; gains %.3f, %.3f" %
          (name, a, b, a / edge_slope(plain[0]), b / edge_slope(plain[2])))

# Absorption through the film
bottom_dose = dose(EDGE) * np.exp(-ABSORPTION * FILM)
h_bottom = -G * np.expm1(-C * bottom_dose)
print("Film %.0f nm, absorption %.1f um^-1: bottom dose %.3f mJ/cm2" %
      (FILM, ABSORPTION * 1000, bottom_dose))
print("Factor at edge: top %.4f, bottom %.4f" %
      (GAIN, h_bottom / (h_bottom - Q)))
print("PASS")
```

Printed output:

```
Pitch 90 nm, mean dose 15 mJ/cm2, contrast 0.70
C 0.030 cm2/mJ, generator 0.100 nm^-3, quencher 0.015 nm^-3
x nm | E mJ/cm2 | H nm^-3 | N nm^-3 | |dlnH/dx|, |dlnN/dx| nm^-1 | factor
15.0 | 20.250 | 0.04553 | 0.03053 | 0.02279, 0.03398 | 1.4913
22.5 | 15.000 | 0.03624 | 0.02124 | 0.03870, 0.06603 | 1.7063
30.0 | 9.750 | 0.02536 | 0.01036 | 0.05605, 0.13720 | 2.4478
36.0 | 6.505 | 0.01773 | 0.00273 | 0.05998, 0.38959 | 6.4953
Remaining acid vanishes at x = 38.97 nm
At x = 42 nm: H 0.01323, quencher left 0.00177 nm^-3
Edge x = 22.5 nm: |dlnE/dx| = 0.04887 nm^-1
Edge absolute acid slope |dH/dx| = 0.001402 nm^-4
Bake 60 s, diffusion length 10 nm, D = 0.8333 nm^2/s
Capture radius 1.0 nm, k = 10.472 nm^3/s, 1/(kN) = 4.50 s
No diffusion, t = 2 s: acid 0.02891 nm^-3, factor 1.0711
No diffusion, t = 10 s: acid 0.02223 nm^-3, factor 1.4815
No diffusion, t = 60 s: acid 0.02124 nm^-3, factor 1.7063
Light-destroyed quencher, same edge Q: factor 2.1077
Q 0.000 nm^-3: edge shift per 1% dose 0.2047 nm, per 1% threshold 0.2584 nm
Q 0.015 nm^-3: edge shift per 1% dose 0.2047 nm, per 1% threshold 0.1515 nm
Fixed N, no quencher: dose 7.958 mJ/cm2, slope 0.04327 nm^-1
Fixed N, best Q 0.04197 nm^-3: dose 33.333 mJ/cm2, slope 0.08465 nm^-1
Cube side 10 nm: mean acid 36.24, mean quencher 15.00 (counts)
Edge noise without, with quencher: 4.293, 5.104 nm
Noise ratio: counted 1.1890, sqrt(1+Q/H) 1.1891
After bake, edge slopes in nm^-1: final acid, time-integrated acid
No quencher: 0.03151, 0.03513
Instant, then fixed quencher: 0.05410, 0.06033; gains 1.717, 1.717
Finite rate, fixed quencher: 0.05329, 0.05497; gains 1.691, 1.565
Finite rate, mobile quencher: 0.05486, 0.05830; gains 1.741, 1.660
Film 100 nm, absorption 1.2 um^-1: bottom dose 13.304 mJ/cm2
Factor at edge: top 1.7063, bottom 1.8376
PASS
```
